\section*{Misfit shift and clamping stiffening of a ferroelectric film's Landau energy}

\section{Definitions and conventions}

A ferroelectric film with a cubic parent phase lies on a thick $(001)$ substrate. Axis 3 is the film normal, and the polarization is uniform, $\mathbf P=(0,0,P)$. Tensile stress and strain are positive. Strains $S_i$ and stresses $\sigma_i$ carry the six-component index, with $i=4,5,6$ for shears. All energies are per unit volume of the film.

Without stress, the energy relative to the cubic phase is
\begin{equation}
L(P)=aP^2+bP^4+gP^6,\qquad a=k(T-T_0),\quad g>0 .
\label{L}
\end{equation}
The stress-free crystal has the spontaneous strains $S_1^0=S_2^0=Q_{12}P^2$ and $S_3^0=Q_{11}P^2$. The compliances at fixed polarization are $s_{11},s_{12},s_{44}$, and $s=s_{11}+s_{12}$.

The film is coherent with the substrate, so its in-plane strains are prescribed, while its top face is free:
\begin{equation}
S_1=S_2=u,\quad S_6=0,\qquad \sigma_3=\sigma_4=\sigma_5=0 .
\label{bc}
\end{equation}
The misfit strain $u$ is measured from the stress-free cubic cell, extrapolated to the temperature considered. With $P_1=P_2=0$ no spontaneous shear arises, so $\sigma_6=0$ too.

The result to be derived is
\begin{equation}
\begin{aligned}
F(P)&=\frac{u^2}{s}+a^*P^2+b^*P^4+gP^6,\\
a^*&=a-\frac{2uQ_{12}}{s},\qquad b^*=b+\frac{Q_{12}^2}{s}.
\end{aligned}
\label{result}
\end{equation}
Here ``increase of the quartic coefficient'' means an increase over the stress-free value $b$. It requires $Q_{12}\neq0$ and $s>0$. The second condition follows from elastic stability, which demands $s_{11}-s_{12}>0$ and $s_{11}+2s_{12}>0$, because $3s=2(s_{11}+2s_{12})+(s_{11}-s_{12})$.

\section{First derivation: eliminating the stresses}

To second order in stress, and with electrostriction quadratic in $P$, the Gibbs energy for $\sigma_3=0$ and no shear is
\begin{equation}
G=L-\tfrac12 s_{11}(\sigma_1^2+\sigma_2^2)-s_{12}\sigma_1\sigma_2
-Q_{12}(\sigma_1+\sigma_2)P^2 .
\label{G}
\end{equation}
Its derivatives give the strains, $S_i=-\partial G/\partial\sigma_i$. Thus
\begin{align}
u&=s_{11}\sigma_1+s_{12}\sigma_2+Q_{12}P^2,\\
u&=s_{12}\sigma_1+s_{11}\sigma_2+Q_{12}P^2 .
\end{align}
Subtraction gives $(s_{11}-s_{12})(\sigma_1-\sigma_2)=0$, so the stresses are equal, $\sigma_1=\sigma_2=\sigma$, with
\begin{equation}
\sigma=\frac{u-Q_{12}P^2}{s}.
\label{sigma}
\end{equation}
The stress is not a constant set by the substrate: it changes as the polarization grows.

$G$ is the potential to minimize at fixed stress. Here the in-plane strains are fixed, and the substrate does no work when $P$ changes. The appropriate potential is the Legendre transform $F=G+\sigma_1S_1+\sigma_2S_2$; the free normal direction contributes nothing because $\sigma_3=0$. With equal stresses,
\begin{align}
F&=L-s\sigma^2-2Q_{12}\sigma P^2+2u\sigma\nonumber\\
&=L-s\sigma^2+2\sigma(u-Q_{12}P^2)\nonumber\\
&=L-s\sigma^2+2s\sigma^2=L+s\sigma^2 ,
\end{align}
where the last line uses \eqref{sigma}. Hence
\begin{equation}
F=L+\frac{(u-Q_{12}P^2)^2}{s}
=L+\frac{u^2-2uQ_{12}P^2+Q_{12}^2P^4}{s},
\label{square}
\end{equation}
which is \eqref{result}.

The Legendre terms matter. Inserting \eqref{sigma} into $G$ alone gives
\begin{equation}
G=F-2u\sigma=L+\frac{-u^2+Q_{12}^2P^4}{s},
\end{equation}
which has the right quartic term but no misfit shift of $a$.

\section{Second derivation: elastic energy of a frustrated strain}

Now start from strains, without introducing a Gibbs energy. The crystal would like to have the strain $S^0(P)$, and any departure from it costs harmonic elastic energy. Write $\delta=u-Q_{12}P^2$ for the departure along each in-plane axis and $\eta=S_3-Q_{11}P^2$ for that along the normal. With cubic stiffnesses $c_{11},c_{12}$ the energy is
\begin{equation}
\begin{aligned}
A&=L+\tfrac12c_{11}(2\delta^2+\eta^2)+c_{12}(\delta^2+2\delta\eta)\\
&=L+(c_{11}+c_{12})\delta^2+2c_{12}\delta\eta+\tfrac12c_{11}\eta^2 .
\end{aligned}
\end{equation}
Completing the square in $\eta$ gives
\begin{equation}
A=L+\Bigl(c_{11}+c_{12}-\frac{2c_{12}^2}{c_{11}}\Bigr)\delta^2
+\frac{c_{11}}2\Bigl(\eta+\frac{2c_{12}}{c_{11}}\delta\Bigr)^2 .
\label{A}
\end{equation}
The normal strain is free, so it adjusts until the last term vanishes. The remaining modulus factorizes:
\begin{equation}
M=\frac{c_{11}^2+c_{11}c_{12}-2c_{12}^2}{c_{11}}
=\frac{(c_{11}-c_{12})(c_{11}+2c_{12})}{c_{11}} .
\end{equation}
To express $M$ through compliances, consider two simple strains. A uniform dilation gives $s_{11}+2s_{12}=1/(c_{11}+2c_{12})$, and the strain $(e,-e,0)$ gives $s_{11}-s_{12}=1/(c_{11}-c_{12})$. Therefore
\begin{align}
s&=\frac13\left[\frac{2}{c_{11}+2c_{12}}+\frac1{c_{11}-c_{12}}\right]\nonumber\\
&=\frac{2(c_{11}-c_{12})+c_{11}+2c_{12}}{3(c_{11}+2c_{12})(c_{11}-c_{12})}
=\frac1M .
\end{align}
The relaxed energy is $L+\delta^2/s$, again \eqref{square}.

This road shows the meaning of both corrections. The spontaneous strain grows as $P^2$, so a harmonic penalty on it grows as $P^4$: this is the clamping term, present even at $u=0$. A nonzero $u$ moves the centre of the penalty, and the cross term favours or opposes $P^2$. For $Q_{12}<0$ a compressive misfit lowers $a^*$. In the limit $s\to\infty$ at fixed $u$ and $Q_{12}$, both corrections vanish.

A second case follows from \eqref{A}. If $S_3$ is also held fixed, the last term survives and its $P^4$ part gives
\begin{equation}
b_{\rm clamped}=b^*+\frac{(c_{11}Q_{11}+2c_{12}Q_{12})^2}{2c_{11}}\ge b^* .
\label{clamped}
\end{equation}
In its quartic coefficient the film lies between the free crystal and the fully clamped one.

\section{What each derivation assumes}

Both use linear elasticity, stress-independent electrostriction, a uniform single domain and perfect coherence. Within these assumptions $F$ and $G$ are Legendre transforms of each other, and the agreement is an identity. It does not test the assumptions.

The roads differ in what they need and what they show. The first needs only compliances and stationarity, and yields the measurable stress directly, but the correct potential must be chosen. The second begins with that potential and needs a stable minimum in $S_3$, hence $c_{11}>0$. In return it explains the added energy as an elastic penalty, and it handles other constraints on $S_3$.

They also show where the result fails. Suppose the in-plane spontaneous strain is $Q_{12}P^2+RP^4$. The penalty becomes $(u-Q_{12}P^2-RP^4)^2/s$, so the quartic coefficient gains $-2uR/s$ and the sixth-order one gains $2Q_{12}R/s$. The clean division, misfit in $a^*$ and clamping in $b^*$, therefore belongs to quadratic electrostriction. Strain-dependent stiffness also spoils it, since a penalty cubic in $u-Q_{12}P^2$ puts $u$ into the quartic coefficient.

\section{Consequences for the polar state}

For a stress-free crystal with $b<0$, the polar and cubic phases coexist when $L=0$ and $L'=0$ at $P\ne0$:
\begin{equation}
a+bP^2+gP^4=0,\qquad a+2bP^2+3gP^4=0 .
\end{equation}
Subtraction gives $P^2=-b/(2g)$, and then $a=b^2/(4g)$. The transition is first order, at $T_0+b^2/(4gk)$.

If clamping makes $b^*>0$, no polar minimum exists for $a^*\ge0$, since $F$ then rises steadily with $|P|$. For $a^*<0$ the minimum is
\begin{equation}
P^2=\frac{-b^*+\sqrt{b^{*2}-3a^*g}}{3g},
\label{P}
\end{equation}
which tends to zero with $a^*$. The transition is continuous within this model. At fixed $u$ it occurs at
\begin{equation}
T_c=T_0+\frac{2uQ_{12}}{sk}.
\label{Tc}
\end{equation}

A higher transition temperature need not mean a larger polarization. Differentiating \eqref{square},
\begin{equation}
F'=L'-4Q_{12}\sigma P .
\end{equation}
At the free-crystal value $P_{\rm f}$, $L'=0$. For $Q_{12}<0$, the slope $F'(P_{\rm f})$ has the sign of $u-Q_{12}P_{\rm f}^2$. When $a^*<0$ and $b^*>0$, $F'/(2P)=a^*+2b^*P^2+3gP^4$ rises steadily with $P^2$ and has one zero. The film is therefore more polar than the free crystal if and only if $u<Q_{12}P_{\rm f}^2$.

The state must also resist tilting. A small $P_1$ changes the spontaneous in-plane strains by $Q_{11}P_1^2$ and $Q_{12}P_1^2$, which costs $-\sigma(Q_{11}+Q_{12})P_1^2$ to this order. The spontaneous shear $S_5^0$, proportional to $P_1P$, costs nothing because $S_5$ is free to follow it, and $S_3$ is likewise free to relax. If $L$ contains the couplings $\alpha_{12}P_1^2P^2$ and $\alpha_{112}P_1^2P^4$, the coefficient of $P_1^2$ is
\begin{equation}
K=a+\alpha_{12}P^2+\alpha_{112}P^4-(Q_{11}+Q_{12})\sigma .
\label{K}
\end{equation}
The companion term $\alpha_{112}P_1^4P^2$ in $L$ is of higher order in $P_1$. Local stability requires $K>0$.

\section{A 10 nm film in the lead titanate regime}

Take a film between shorted metal electrodes at 300 K with $u=-1\%$. The following are rough typical values for lead titanate, in SI units: $k=3.8\times10^5$, $T_0=752$ K, $b=-7.3\times10^7$, $g=2.6\times10^8$, $\alpha_{12}=7.5\times10^8$, $\alpha_{112}=6.1\times10^8$, $Q_{11}=0.089$, $Q_{12}=-0.026$; $s_{11}=8.0$, $s_{12}=-2.5$ and $s_{44}=9.0$ TPa$^{-1}$. Then $s=5.5$ TPa$^{-1}$ and $a=k(300-752)=-1.718\times10^8$ m/F. The corrections are
\begin{align}
-\frac{2uQ_{12}}s&=-\frac{2(0.010)(0.026)}{5.5\times10^{-12}}
=-9.5\times10^7\ \mathrm{m/F},\\
\frac{Q_{12}^2}s&=\frac{(0.026)^2}{5.5\times10^{-12}}
=1.23\times10^8\ \mathrm{m^5/(F\,C^2)} .
\end{align}
Hence $a^*=-2.66\times10^8$ m/F and $b^*=+5.0\times10^7$ m$^5$/(F\,C$^2$). Clamping has reversed the sign of the quartic coefficient. With $c_{12}/c_{11}=-s_{12}/s$ and $c_{11}=s/[(s_{11}-s_{12})(s_{11}+2s_{12})]$, equation \eqref{clamped} gives the larger value $4.2\times10^8$ for the fully clamped crystal.

The free crystal has a first-order transition at 765.5 K, with a jump of 37.5 $\mu$C/cm$^2$. The film has a continuous one at 1001 K if $u$ stays fixed.

At 300 K, \eqref{P} gives $P=72.4\ \mu$C/cm$^2$, against 75.6 for the free crystal (same formula with $a,b$). The film is slightly less polar despite its negative misfit. The reason is the threshold just derived: $Q_{12}P_{\rm f}^2=-1.49\%$, and $u=-1\%$ lies above it. Equation \eqref{sigma} says the same in terms of stress. At $P=0$ the film is compressed, $\sigma=-1.82$ GPa; at the equilibrium polarization it is under tension, $\sigma=+0.66$ GPa. The normal strain $Q_{11}P^2+2s_{12}\sigma$ is 4.3\%. Equation \eqref{K} gives $K=3.5\times10^8$ m/F, so the state is locally stable against tilting.

The susceptibility $1/(\varepsilon_0F'')$ is 59, against 66 for the free crystal. Uniform reversal occurs where $F''=2a^*+12b^*P^2+30gP^4=0$. The field $|F'|$ there is 1.94 MV/cm, or 1.94 V across the film.

\section{The model beside a real gate stack}

For lead titanate on a strontium titanate buffer, a rough estimate of the misfit is $-1\%$ to $-1.5\%$, depending on how the cubic cell is extrapolated; the example takes the weak end of this range. The choice matters: at $-1.5\%$ the same model gives $P=75.7\ \mu$C/cm$^2$ at 300 K, no longer below the free crystal, and a transition at 1125 K. The coefficients describe bulk crystals, so a realistic free-crystal polarization is no test of the theory. The ideal electrodes are an assumption that a gate stack breaks severely. Let a layer of thickness $t$ and permittivity $\varepsilon_l$ lie in series with the film of thickness $d$. Short circuit and continuity of displacement require
\begin{equation}
E_fd+E_lt=0,\qquad \varepsilon_0E_f+P=\varepsilon_0\varepsilon_lE_l ,
\end{equation}
so $E_f=-Pt/[\varepsilon_0(\varepsilon_ld+t)]$. Since $F'=E_f$, the layer adds $t/[2\varepsilon_0(\varepsilon_ld+t)]$ to $a^*$. Imperfect metal screening, represented by 0.02 nm of vacuum in total (a rough value), lowers $P$ from 72.4 to 62.0 $\mu$C/cm$^2$ at 300 K, and the transition of the uniform state from 1001 to 704 K at fixed $u$. That transition is preempted by 180-degree stripe domains, which avoid part of the depolarizing energy. With a gradient energy $\tfrac12\kappa|\nabla\mathbf P|^2$ and a rough $\kappa=10^{-10}$ m$^3$/F, the nonpolar state becomes unstable to stripes of about 10 nm period near 850 K, and near 780 K for three times that $\kappa$. One nanometre of SiO$_2$ with $\varepsilon_l=3.9$ adds $1.4\times10^9$ m/F. This exceeds $|a^*|$, so the uniform polarization along the normal disappears. At $P=0$ equation \eqref{K} gives $K=-5.7\times10^7$ m/F, so among uniform states the film can still polarize in plane, below 451 K. With an ideal electrode on the other face, 180-degree stripes along the normal set in at a much higher temperature, near 900 K for the same rough $\kappa$. Keeping $P=72.4\ \mu$C/cm$^2$ would need 204 MV/cm in the oxide, against a rough breakdown field of 10 MV/cm. The example thus describes a shorted metal--ferroelectric--metal capacitor with ideal screening. Directly on oxide, polarization of this size needs compensating charge or domains.

Other limits of the example, with rough estimates where the model allows them, are:
\begin{itemize}
\item \emph{Thermal mismatch.} If the film expands by a rough 7 ppm/K more than silicon and follows the wafer elastically, $u$ becomes more negative on heating. Solving $a^*(T)=0$ with this $u(T)$ moves the transition from 1001 to 1149 K.
\item \emph{Dislocations.} Equate the work $|\sigma|\beta h$ of the $P=0$ stress to the isotropic line energy $\beta^2[\ln(h/\beta)+1]/[4\pi s_{44}(1-\nu)]$, with Burgers vector $\beta=0.39$ nm and $\nu=-s_{12}/s_{11}$. The numerical root is $h=12$ nm at the 300 K misfit. With the thermal mismatch above, the misfit at 800 K is $-1.35\%$ and the same estimate gives 8 nm. These values are too large, because the constants are far from isotropic, $2(s_{11}-s_{12})/s_{44}=2.3$. Cubic elasticity for a $[100]$ edge dislocation replaces the prefactor $1/[s_{44}(1-\nu)]=162$ GPa by 91 GPa, and the two thicknesses become 6 and 4 nm. The polar film at 300 K, with its smaller stress of 0.66 GPa, has 21 nm by the cubic prefactor. A 10 nm film grown hot may thus lose coherence if it is nonpolar. With the imperfect screening above and the thermal mismatch included, the uniform state appears at 789 K, and 0.018 nm of vacuum instead of 0.02 nm would raise this to 825 K. The 180-degree stripes appear earlier, near 940 K for $\kappa=10^{-10}$ m$^3$/F and 850 K for three times that value, so such a film is probably polar in stripes at 800 K; its stress is not estimated here. With ideal screening the model film is polar at 800 K, its stress is only $-0.96$ GPa, and the estimate rises to 27 nm in the isotropic form, 13 nm with the cubic prefactor. Relaxing half the misfit gives 68.5 $\mu$C/cm$^2$ and 876 K.
\item \emph{Nonlinear elasticity.} Most of the 4.3\% normal strain is spontaneous; its elastic part is only $2s_{12}\sigma=-0.3\%$. Constant elastic and electrostrictive coefficients remain an assumption at such a total strain. Raising $s$ by 10\%, as a trial, changes $P$ only to 72.6 $\mu$C/cm$^2$ but $T_c$ to 978 K.
\item \emph{Temperature of use.} At 400 K and the same $u$, $P=69.3\ \mu$C/cm$^2$.
\item \emph{Domains.} If the tetragonal state is the lowest free-crystal state, 90-degree domains can release at most $F(P)-L(P_{\rm f})=3.2$ MJ/m$^3$. Two 45-degree walls per period $W$ cost $2\sqrt2\,\gamma/W$ per volume. With a rough $\gamma=35$ mJ/m$^2$, periods below 31 nm do not pay. Wider domains are not excluded.
\item \emph{Breakdown and leakage.} The uniform-reversal field is about equal to a rough film breakdown field of 2 MV/cm. Real films can switch at lower fields by nucleating domains. For a triangular 1 eV barrier $\phi$ and the free-electron mass, the tunnelling exponent $4\sqrt{2m}\,\phi^{3/2}/(3\hbar eE)$ is 35 at 1.94 MV/cm, so direct tunnelling from the Fermi level is weak for these inputs. The exponent scales as $\sqrt m$ and is 25 for half the free mass. At 300 K, $\phi/k_BT=39$ is of the same size, and for the free mass thermally assisted tunnelling outweighs the direct process. Thermally assisted tunnelling, emission over the barrier, which gains weight relative to tunnelling at lower fields, and leakage through defects are not estimated.
\end{itemize}
